# Exact Legendre-series solution for the thermal conductivity of a Fermi liquid

## Result

For an isotropic three-dimensional normal Fermi liquid with two spin states, in which binary quasiparticle collisions are the sole relaxation mechanism and no particle current flows, the thermal conductivity to leading order in $T/T_F$ is

$$\kappa=\tfrac13 C_V v_F^2\tau_K,\qquad \tau_K=\frac{3}{\pi^2}I(\lambda)\,\tau,\qquad \frac1\tau=\frac{m^{*3}(k_BT)^2}{8\pi^4\hbar^6}\Big\langle\frac{W}{\cos(\theta/2)}\Big\rangle,\tag{1}$$

$$I(\lambda)=\sum_{\nu=2,4,6,\dots}\frac{2(2\nu+1)}{\nu(\nu+1)\,[\nu(\nu+1)-2\lambda]},\qquad \lambda=\frac{\langle W(1+2\cos\theta)/\cos(\theta/2)\rangle}{\langle W/\cos(\theta/2)\rangle}.\tag{2}$$

Units are SI, $v_F=p_F/m^*$ and $C_V$ is the heat capacity per volume. In a collision $12\to34$ on the Fermi surface, $\theta$ is the angle between $\mathbf p_1$ and $\mathbf p_2$, $\phi$ is the angle by which the final pair is rotated about $\mathbf P=\mathbf p_1+\mathbf p_2$, and $\langle\cdot\rangle=\int\sin\theta\,d\theta\,d\phi/4\pi$. The transition probability is $2W=W_{\uparrow\downarrow}+\tfrac12W_{\uparrow\uparrow}$ with $W_{\sigma\sigma'}=(2\pi/\hbar)|T_{\sigma\sigma'}|^2$ and $T_{\sigma\sigma'}$ in energy times volume; the factor $\tfrac12$ removes the double counting of identical final states. Since $-1\le1+2\cos\theta\le3$, one has $-1\le\lambda\le3$, and (2) needs $\lambda<3$. The solution is exact in the energy dependence of the leading-order kinetic equation, not in $T/T_F$.

## Linearized kinetic equation

Let $x=(\varepsilon-\mu)/k_BT$ and $n(x)=1/(e^x+1)$, evaluated with the local quasiparticle energy, $\mu(\mathbf r)$ and $T(\mathbf r)$. The distribution is written $n+n(1-n)\Phi$.

On the left of the steady-state equation the local equilibrium suffices to first order in gradients. With an external force $\mathbf F$ the streaming term is $\mathbf v\cdot\nabla n+(\mathbf F-\nabla\varepsilon)\cdot\nabla_{\mathbf p}n$. Here $\nabla n=\partial_\varepsilon n\,[\nabla\varepsilon-\nabla\mu-(\varepsilon-\mu)\nabla T/T]$ and $\nabla_{\mathbf p}n=\mathbf v\,\partial_\varepsilon n$, so the two $\nabla\varepsilon$ terms cancel and the Landau interaction function drops out. What remains is $(-\partial_\varepsilon n)\,\mathbf v\cdot[(\varepsilon-\mu)\nabla T/T+\nabla\mu-\mathbf F]$. Collisions conserve momentum, so a steady state requires force balance, $\nabla P=\rho\mathbf F$ with $\rho$ the number density. The Gibbs–Duhem relation $\nabla P=\rho\nabla\mu+\sigma\nabla T$, with $\sigma$ the entropy density, gives $\nabla\mu-\mathbf F=-(\sigma/\rho)\nabla T$. With $-\partial_\varepsilon n=n(1-n)/k_BT$ the drive is $n(1-n)[x-\sigma/\rho k_B]\,\mathbf v\cdot\nabla T/T$. The shift $\sigma/\rho k_B$ is of order $T/T_F$ and even in $x$. The leading collision operator conserves parity in $x$, so the shift, together with the equally small even terms that come from the energy dependence of $v$ and of the density of states, drives only the even part of $\Phi$. Force balance is the condition that the full drive be orthogonal to the momentum mode $\Phi\propto\mathbf p$, so the even part has a solution of relative order $T/T_F$, up to a uniform drift. The condition of zero particle current fixes the drift at the same order, because the odd part of $\Phi$ carries particle current only at relative order $T/T_F$. The heat current weighs $\Phi$ with the odd function $x$, so an even part contributes only through a further factor $T/T_F$; its effect is of relative order $(T/T_F)^2$ and the shift is dropped. For electrons $\mathbf F$ is the force exerted by the open-circuit thermoelectric field.

To first order the occupation ratio is $e^{-x+\Phi}$, that is, $n/(1-n)$ multiplied by $1+\Phi$. Loss minus gain equals $\prod_i(1-n_i)$ times the difference of the products of these ratios for the pairs 12 and 34. With $x_1+x_2=x_3+x_4$ the zeroth order cancels and

$$n_1(1-n_1)\,x_1\frac{\mathbf v_1\cdot\nabla T}{T}=-\int\!\frac{d^3p_2\,d^3p_3}{(2\pi\hbar)^6}\,2W\,\delta(\varepsilon_1+\varepsilon_2-\varepsilon_3-\varepsilon_4)\,n_1n_2(1-n_3)(1-n_4)\,[\Phi_1+\Phi_2-\Phi_3-\Phi_4].\tag{3}$$

The heat current is $\sum(\varepsilon-\mu)\mathbf v$ times the distribution. The local-equilibrium part is a function of $\varepsilon$ times $\nabla_{\mathbf p}\varepsilon$, a total momentum derivative, and integrates to zero, which leaves $\mathbf J=\sum_{\mathbf p\sigma}(\varepsilon-\mu)\mathbf v\,n(1-n)\Phi$.

## Phase space and the time $\tau$

In cylindrical coordinates $(z,r,\phi)$ about $\mathbf P$, $p_3^2=z^2+r^2$ and $p_4^2=(P-z)^2+r^2$. The Jacobian $|\partial(p_3^2,p_4^2)/\partial(z,r)|=|4zr+4r(P-z)|=4rP$ gives $d^3p_3=r\,dr\,dz\,d\phi=p_3p_4\,dp_3\,dp_4\,d\phi/P$. Near the Fermi surface $p\,dp=m^*d\varepsilon$, $P=2p_F\cos(\theta/2)$ and $d^3p_2=m^*p_F\,d\varepsilon_2\sin\theta\,d\theta\,d\phi_2$, hence

$$d^3p_2\,d^3p_3=m^{*3}\,d\varepsilon_2\,d\varepsilon_3\,d\varepsilon_4\,\frac{\sin\theta\,d\theta\,d\phi\,d\phi_2}{2\cos(\theta/2)}.$$

For $T\ll T_F$ the energy integrals are extended to $\pm\infty$ and $W$ is taken on the Fermi surface, so energies and angles separate. Three energy integrals and one delta function give $(k_BT)^2$. The angles give $2\pi\cdot4\pi\langle 2W/(2\cos(\theta/2))\rangle$. The prefactor is therefore $m^{*3}(k_BT)^2\,8\pi^2\langle W/\cos(\theta/2)\rangle/(64\pi^6\hbar^6)$, which is $1/\tau$ of (1).

## Two Fourier transforms

The convention is $\tilde f(k)=\int f(x)e^{ikx}dx$, and $s=\pi k$. Both transforms use the rectangle between the real axis and the line $\operatorname{Im}x=2\pi$, on which $\cosh(x/2)$ and $\sinh(x/2)$ change sign and $e^{ikx}$ gains $e^{-2\pi k}$; the two horizontal sides add to $(1+e^{-2\pi k})$ times the wanted integral. For $1/\cosh(x/2)$ the pole at $i\pi$ has residue $(2/i)e^{-\pi k}$, so the integral is $4\pi e^{-\pi k}/(1+e^{-2\pi k})=2\pi\operatorname{sech}s$. For the principal value of $1/(2\sinh(x/2))$ the poles at $0$ and $2\pi i$ lie on the contour, count half, and have residues $1$ and $-e^{-2\pi k}$, so the integral is $i\pi\tanh s$. Multiplication by $x$ becomes $-i\,d/dk=-i\pi\,d/ds$, hence

$$K(y)\equiv\frac{y}{2\sinh(y/2)}\;\to\;\pi^2\operatorname{sech}^2s,\qquad \frac{x}{\cosh(x/2)}\;\to\;2\pi^2 i\operatorname{sech}s\tanh s.\tag{4}$$

## Energy integrals

For $x_3+x_4=y$ one has $n_3n_4=e^{-y}(1-n_3)(1-n_4)$, and identically $(1-n_3)(1-n_4)-n_3n_4=1-n_3-n_4$. Thus $(1-n_3)(1-n_4)=(1-n_3-n_4)/(1-e^{-y})$. Since $1-n_4=n(x_3-y)$, the numerator is $n(x_3-y)-n(x_3)$, the difference of two steps displaced by $y$, whose integral is $y$:

$$\int dx_3\,(1-n(x_3))(1-n(y-x_3))=\frac{y}{1-e^{-y}}.\tag{5}$$

Let $c_i=\cosh(x_i/2)$, so that $n_i=e^{-x_i/2}/2c_i$ and $1-n_i=e^{x_i/2}/2c_i$. In the $\Phi_2$ term, (5) applies with $y=x_1+x_2$ and $n_1n_2=e^{-y/2}/4c_1c_2$; the product is $K(x_1+x_2)/4c_1c_2$. In the $\Phi_3$ term, $n_2=1-n(-x_2)$ and $-x_2+x_4=x_1-x_3$, so (5) applies with $y=x_1-x_3$; with $n_1(1-n_3)=e^{-y/2}/4c_1c_3$ the product is $K(x_1-x_3)/4c_1c_3$. The $\Phi_4$ term has the same kernel by symmetry. The $\Phi_1$ term needs $\int K(x_1-x')\operatorname{sech}(x'/2)\,dx'$, whose transform is $2\pi^3\operatorname{sech}^3s$. Because $(1-d^2/ds^2)\operatorname{sech}s=2\operatorname{sech}^3s$ and $x^2+\pi^2\to\pi^2(1-d^2/ds^2)$, this is the transform of $(x^2+\pi^2)/(2\cosh(x/2))$. The coefficient of $\Phi_1$ is therefore $(x_1^2+\pi^2)/(8c_1^2)=n_1(1-n_1)(x_1^2+\pi^2)/2$. A small excess occupation of one state, with all other states in equilibrium, therefore relaxes at the rate $(x^2+\pi^2)/2\tau$, which is called the decay rate here; its inverse, the lifetime, is $2\tau/\pi^2$ at the Fermi surface. This rate is the sum of scattering out of the state and scattering into it. Scattering out alone has the rate $(1-n)(x^2+\pi^2)/2\tau$, half as large at $x=0$.

## Angular factor and integral equation

Set $\Phi=-\tau(\mathbf v\cdot\nabla T/T)f(x)$ with $f$ odd and independent of spin. The $\phi_2$ integral rotates $\mathbf p_2,\mathbf p_3,\mathbf p_4$ rigidly about $\mathbf p_1$ and replaces $\hat{\mathbf p}_i\cdot\nabla T$ by $\cos\theta_{1i}\,\hat{\mathbf p}_1\cdot\nabla T$. Momentum conservation for four vectors of length $p_F$, projected on $\hat{\mathbf p}_1$, gives $\cos\theta_{13}+\cos\theta_{14}=1+\cos\theta$, and this sum is all that enters because the two kernels coincide. In the $\Phi_2$ term the substitution $x_2\to-x_2$ turns $K(x_1+x_2)$ into $K(x_1-x_2)$ and flips the sign of the odd $f$. The three terms then carry $-\cos\theta-(1+\cos\theta)$, whose weighted average is $-\lambda$. Equation (3) becomes

$$\frac{x}{4c^2}=\frac{(x^2+\pi^2)f(x)}{8c^2}-\frac{\lambda}{4c}\int K(x-x')\frac{f(x')}{c'}dx'.$$

Multiplying by $8c$ and defining $\psi=f/\cosh(x/2)$,

$$(x^2+\pi^2)\psi(x)-2\lambda\int K(x-x')\psi(x')\,dx'=\frac{2x}{\cosh(x/2)}.\tag{6}$$

With $N(0)=m^*p_F/\pi^2\hbar^3$ for both spins and the angular average $v_F^2/3$, the current is $\mathbf J=-N(0)(k_BT)^2(v_F^2/3)(\tau\nabla T/T)\,I$, where $I=\int x f/(4c^2)\,dx=\int x\psi/(4c)\,dx$. Since $C_V=(\pi^2/3)N(0)k_B^2T$, this gives $\kappa=\tfrac13C_Vv_F^2(3I\tau/\pi^2)$, as in (1).

## Transform to the associated Legendre equation

The convolution becomes a product, and by (4) equation (6) reads $\pi^2[-\tilde\psi''+\tilde\psi-2\lambda\operatorname{sech}^2s\,\tilde\psi]=4\pi^2i\operatorname{sech}s\tanh s$, primes meaning $d/ds$. With $\tilde\psi=4iF$,

$$-F''+F-2\lambda\operatorname{sech}^2s\,F=\operatorname{sech}s\tanh s.\tag{7}$$

Parseval's relation with $dk=ds/\pi$ gives $I=\tfrac14\cdot\tfrac1{2\pi}\cdot\tfrac1\pi\int(2\pi^2 i\operatorname{sech}s\tanh s)^*\,4iF\,ds=\int F\operatorname{sech}s\tanh s\,ds$.

Put $u=\tanh s$, so that $d/ds=(1-u^2)\,d/du$ and $\operatorname{sech}^2s=1-u^2$. Dividing (7) by $1-u^2$,

$$-\frac{d}{du}\Big[(1-u^2)\frac{dF}{du}\Big]+\frac{F}{1-u^2}-2\lambda F=\frac{u}{\sqrt{1-u^2}},\tag{8}$$

the associated Legendre equation of order one with a source. To find the eigenfunctions of the first two terms, write $F=wy$ with $w=\sqrt{1-u^2}$ and $dw/du=-u/w$. Then $(1-u^2)F_u=w^3y_u-uwy$, its derivative is $w^3y_{uu}-4uwy_u-wy+u^2y/w$, and the eigenvalue equation with eigenvalue $\Lambda$ becomes $(1-u^2)y_{uu}-4uy_u+(\Lambda-2)y=0$. A series $y=\sum c_ju^j$ obeys $c_{j+2}=c_j[1-\Lambda/((j+1)(j+2))]$. If it does not terminate, $c_j$ tends to a nonzero constant, $y\sim1/(1-u^2)$ and $F\sim e^{|s|}$, which is inadmissible. Termination at $j=\nu-1$ requires $\Lambda=\nu(\nu+1)$, $\nu\ge1$. The derivative of Legendre's equation for $P_\nu$ is this same equation, so $y=dP_\nu/du$ and the eigenfunction is $P_\nu^1=w\,dP_\nu/du$, without the Condon–Shortley sign. It is odd in $s$, hence in $x$, for even $\nu$.

The lowest two are conservation laws. $P_1^1=\operatorname{sech}s$ is $f=1$ with $\lambda=1$; for even $f$ the angular factor is $(1+\cos\theta)-\cos\theta=1$, and this is the momentum zero mode. $P_2^1=3\operatorname{sech}s\tanh s$ is $f\propto x$ with $\lambda=3$, reached when all scattering has $\theta=0$: the four momenta are then parallel, and conservation of energy conserves the heat current. For $\lambda<3$ the operator in (7) is positive on odd functions.

## Projection and the series

The source in (8) is not square integrable in $u$, since $\int u^2\,du/(1-u^2)$ diverges logarithmically, so its expansion in the $P_\nu^1$ does not converge in the mean-square sense. The solution is therefore expanded instead. In the inner product $\int(F'G'+FG)\,ds$ the operator $(1-d^2/ds^2)^{-1}\operatorname{sech}^2s$ is self-adjoint, compact because $\operatorname{sech}^2s$ decays, and has no null vector. Its eigenfunctions, the $P_\nu^1$, are therefore complete and orthogonal. At large $s$ the source is $2e^{-s}$ and $-F''+F=2e^{-s}$ gives $F\simeq se^{-s}$, so $F$ has finite norm and $F=\sum a_\nu P_\nu^1$ converges in it. The functional $F\mapsto\int F\operatorname{sech}s\tanh s\,ds$ is bounded in that norm, so $I$ may be summed term by term.

Multiply (7) by $P_\nu^1$ and integrate by parts twice; the boundary terms vanish as $se^{-2s}$. With $ds=du/(1-u^2)$ this gives $[\nu(\nu+1)-2\lambda]\,a_\nu N_\nu=b_\nu$. The overlap is $b_\nu=\int_{-1}^1u\,P_{\nu,u}\,du=[uP_\nu]_{-1}^1-\int P_\nu\,du=1+(-1)^\nu$. The norm is $N_\nu=\int(1-u^2)P_{\nu,u}^2\,du=\nu(\nu+1)\int P_\nu^2\,du=2\nu(\nu+1)/(2\nu+1)$, by one partial integration and Legendre's equation. For even $\nu$,

$$a_\nu=\frac{2\nu+1}{\nu(\nu+1)[\nu(\nu+1)-2\lambda]},\qquad I=\sum a_\nu b_\nu=2\sum a_\nu,$$

which is (2).

It is convenient to take out the pole at $\lambda=3$ by defining $H=(3-\lambda)I/2$. From (2), $3-\lambda=2\langle W(1-\cos\theta)/\cos(\theta/2)\rangle/\langle W/\cos(\theta/2)\rangle$. Inserting $C_V=m^*p_Fk_B^2T/3\hbar^3$, $\tau_K=6H\tau/[\pi^2(3-\lambda)]$ and $\tau$ into (1), the numerical factor is $\tfrac13\cdot\tfrac13\cdot\tfrac{3}{\pi^2}\cdot8\pi^4$, and

$$\kappa=\frac{8\pi^2}{3}\,\frac{\hbar^3p_F^3\,H(\lambda)}{m^{*4}\,T\,\langle W(1-\cos\theta)/\cos(\theta/2)\rangle},\qquad H=\frac14\sum_{\nu\ \rm even}\frac{2\nu+1}{m_\nu}\,\frac{3-\lambda}{m_\nu-\lambda},\tag{9}$$

with $m_\nu=\nu(\nu+1)/2$. At this order $\kappa T$ is constant. The $\nu=2$ term has $m_2=3$ and equals $5/12$ for every $\lambda$. Each later term has $\lambda$-derivative proportional to $(3-m_\nu)/(m_\nu-\lambda)^2<0$ and vanishes at $\lambda=3$, so $H$ falls monotonically from $H(-1)=0.561132$ to $5/12$.

## Evaluating the sum

With $y=\nu+\tfrac12$ a term of (2) approaches $4/y^3$. The terms after $\nu=N$ have spacing 2, and the midpoint rule gives a tail $\tfrac12\int_{N+3/2}^\infty 4\,dy/y^3=(N+3/2)^{-2}$, which tends to $N^{-2}$.

Faster convergence follows from $1/[L(L-2\lambda)]=1/L^2+2\lambda/[L^2(L-2\lambda)]$ with $L=\nu(\nu+1)$. Since $(2\nu+1)/L^2=\nu^{-2}-(\nu+1)^{-2}$, and the reciprocal squares sum to $\pi^2/24$ over even integers and $\pi^2/8-1$ over odd integers from 3, one finds $I(0)=2(1-\pi^2/12)$ and

$$I=2-\frac{\pi^2}{6}+4\lambda\sum_{\nu\ \rm even}\frac{2\nu+1}{\nu^2(\nu+1)^2[\nu(\nu+1)-2\lambda]},\tag{10}$$

whose terms fall as $8\lambda/\nu^5$.

For a closed form let $a(a+1)=2\lambda$. Then $L-2\lambda=(\nu-a)(\nu+a+1)$ and $(2\nu+1)/(L-2\lambda)=1/(\nu-a)+1/(\nu+a+1)$. Using $1/[L(L-2\lambda)]=[1/(L-2\lambda)-1/L]/2\lambda$ and $\nu=2j$, each term of $I$ is $\tfrac1{2\lambda}[\tfrac1{j-a/2}-\tfrac1j+\tfrac1{j+(a+1)/2}-\tfrac1{j+1/2}]$. The digamma identity $\sum_{j\ge1}[1/(j+\alpha)-1/(j+\beta)]=\Psi(1+\beta)-\Psi(1+\alpha)$ gives

$$I=\frac{1}{2\lambda}\Big[\Psi(1)+\Psi(\tfrac32)-\Psi(1-\tfrac a2)-\Psi(\tfrac{3+a}2)\Big].\tag{11}$$

For $\lambda<-1/8$, $a$ is complex and the last two arguments are complex conjugates. Near $\lambda=0$, (11) is a ratio of two small numbers and (10) should be used. A direct discretization of (6) on a symmetric grid is singular at $\lambda=1$ because of the even momentum mode; restricting to $x>0$ with the kernel $K(x-x')-K(x+x')$ removes it. The trapezoidal solution of (6) and the series agree to all eight decimals shown in the numerical output below, the generalized eigenvalues on the grid reproduce $\nu(\nu+1)$ for $\nu=1$ to $6$ with the stated parity, and the numerical transform of $\psi$ was tested against $\sum a_\nu P_\nu^1$.

## Special cases and approximations

At $\lambda=0$, (6) gives $f=2x/(x^2+\pi^2)$. Then $\tau_K$ is the lifetime $2\tau/(x^2+\pi^2)$ averaged with weight $x^2n(1-n)$, and $I=0.355066$.

At $\lambda=1$, $\operatorname{sech}s$ solves the homogeneous form of (7), so the operator applied to $s\operatorname{sech}s$ leaves $-2(\operatorname{sech}s)'=2\operatorname{sech}s\tanh s$, and $F=\tfrac12s\operatorname{sech}s$. Then $\tilde\psi=ik\cdot2\pi\operatorname{sech}s$ is the transform of $-\frac{d}{dx}\operatorname{sech}(x/2)$, so $f=\tfrac12\tanh(x/2)$. One partial integration gives $I=\tfrac14\int\operatorname{sech}^2s\,ds=\tfrac12$ and $H=\tfrac12$.

For constant $W$ the weight $\sin\theta\,d\theta/\cos(\theta/2)=-4\,d\cos(\theta/2)$ is uniform in $\cos(\theta/2)$ on $[0,1]$, so $\cos\theta=2\cos^2(\theta/2)-1$ averages to $-\tfrac13$, $\lambda=\tfrac13$ and $H=0.522238$.

For the positive operator $A$ of (7) with source $g$, the Cauchy–Schwarz inequality gives $I\ge(g,G)^2/(G,AG)$ for any odd trial $G$. The trial $f\propto x$ is $P_2^1$ and returns the $\nu=2$ term, so $H=5/12$ is a lower bound, approached as $\lambda\to3$. Its relaxation rate is $1/\tau_K=(2\pi^2/5)(3-\lambda)/\tau$. If instead $f=\gamma_0x$ is inserted in (6), the eigenvalue $\lambda=3$ turns the left side into $\gamma_0(1-\lambda/3)(x^2+\pi^2)x/c$. Matching at $x\to0$ gives $\gamma_0=6/[\pi^2(3-\lambda)]$, $I=\gamma_0\pi^2/3$ and $H=1$, above the whole allowed range.

## Size of the first correction

The extension of the energy limits fails in part of the angular range. For free-particle dispersion with $\mathbf q'=(\mathbf p_3-\mathbf p_4)/2$ and $|\mathbf q'|=|\mathbf p_1-\mathbf p_2|/2=p_F\sin(\theta/2)$, one has $\varepsilon_3-\varepsilon_4=\mathbf P\cdot\mathbf q'/m$, so $|x_3-x_4|/2\le\sin\theta/t$ with $t=k_BT/\mu$. The limit matters where $\sin\theta\lesssim t$. The weight $\sin(\theta/2)\,d\theta$ is finite at $\theta=\pi$, so for $W$ nonzero there the affected fraction is of order $t$; near $\theta=0$ it is of order $t^2$. This was tested with the collision integral evaluated in centre-of-mass variables, without the Fermi-surface reduction, for the mean decay rate, with limit $2\pi^2/3\tau$, and for the trial rate above. For constant $W$ the trial rate lies below its limit by the fractions $1-0.99283=0.00717$ at $t=0.002$ and $0.00359$ at $t=0.001$, about $3.6\,t$, and extrapolates to $0.99999$ of it. For $W=1-0.6\cos\theta$, with $\lambda=-0.0222$, the deficit is again linear in $t$, about $4.2\,t$, and extrapolates to the same $0.99999$. These matrix elements test $\tau$ and $\lambda$ separately; the linear correction to $\kappa$ itself was not computed.

## Worked example

The model is an electron gas with $r_s=4$, $m^*=m_e$ and $T=10$ K, scattering in Born approximation through the Thomas–Fermi potential $V(q)=e^2/[\varepsilon_0(q^2+k_{TF}^2)]$, $k_{TF}^2=4k_F/\pi a_0$. The relative wave vector of length $k_F\sin(\theta/2)$ is rotated by $\phi$, so the direct and exchange transfers are the chords $q=2k_F\sin(\theta/2)\sin(\phi/2)$ and $q'=2k_F\sin(\theta/2)\cos(\phi/2)$. The amplitudes are $T_{\uparrow\downarrow}=V(q)$ and $T_{\uparrow\uparrow}=V(q)-V(q')$, so $W=W_0[\tfrac12v^2+\tfrac14(v-v')^2]$ with $v=1/(q^2/4k_F^2+\xi)$, $v'$ the same at $q'$, $\xi=k_{TF}^2/4k_F^2$ and $W_0=(2\pi/\hbar)(e^2/4\varepsilon_0k_F^2)^2$. In the variable $\cos(\theta/2)$ the average is free of the $1/\cos$ factor: $\langle W/\cos(\theta/2)\rangle=\tfrac1\pi\int_0^{2\pi}d\phi\int_0^1W\,d\cos(\theta/2)$.

The density $2.517\times10^{28}$ m$^{-3}$ gives $k_F=9.067\times10^{9}$ m$^{-1}$, $v_F=1.0496\times10^6$ m/s, $E_F=3.132$ eV, $T/T_F=2.75\times10^{-4}$, $\xi=0.6634$, $W_0=4.632\times10^{-60}$ J m$^6$/s and $C_V=471.9$ J/(m$^3$ K). The averages are $1.40129\,W_0$ without and $1.72220\,W_0$ with the factor $1-\cos\theta$; parallel spins supply 9% of the first. Then

$$\lambda=3-2\times\frac{1.72220}{1.40129}=0.5420,$$

and (1) with $\langle W/\cos(\theta/2)\rangle=6.490\times10^{-60}$ J m$^6$/s gives $\tau=1.146\times10^{-8}$ s.

The sum is $I=0.419449$. The plain series gives $0.417287$ at $\nu=20$, short by $0.002162$, against the estimate $1/21.5^2=0.002163$. The accelerated series gives $0.416315$ from its first term, $0.7\%$ below $I$, and $0.419447$ at $\nu=20$. Hence $H=(3-0.541983)\times0.419449/2=0.5155$, $\tau_K/\tau=3\times0.419449/\pi^2=0.12750$, $\tau_K=1.461\times10^{-9}$ s, and

$$\kappa=\tfrac13\times471.9\times(1.0496\times10^6)^2\times1.461\times10^{-9}=2.53\times10^5\ \text{W/(m K)},$$

or $2.53\times10^3$ W/(cm K), with $1/\kappa T=3.95\times10^{-7}$ m/W. The variational bound, $2.05\times10^5$ W/(m K), lies 19% below this value, and the $H=1$ estimate, $4.91\times10^5$ W/(m K), is 1.94 times it.

The transport time is $3I/2=0.63$ of the Fermi-surface lifetime $2.32\times10^{-9}$ s. At $\lambda=0$ this ratio would be $0.53$, because the weight $x^2n(1-n)$ selects states away from $x=0$, which decay faster; the scattering-in term with $\lambda>0$ raises it, since every term of (2) grows with $\lambda$. The length $v_F\tau_K=1.5$ mm scales as $T^{-2}$. A local law $\mathbf J=-\kappa\nabla T$ with this $\kappa$ needs both the distance over which the temperature varies and the sample size to be much larger than that length, and it describes the total electronic conductivity only when the mean free paths set by other scattering mechanisms are much longer than $v_F\tau_K$. If the coefficient $3.6$ found for constant $W$ is indicative, the degeneracy correction is near $0.1\%$ of $\kappa$. The digits above trace the arithmetic and are not a prediction for a metal: the model leaves out phonons, impurities, umklapp, mass renormalization, dynamic screening, vertex corrections and higher Born orders. Within (9) a change of $W$ can move $H$ between $0.417$ and $0.561$, while the angular average in the denominator has no such bound.

## Calculated quantities

```
eigenvalues 2*lambda_nu, nu=1..6 (x grid): 2.000000 6.000000 12.000000 20.000000 30.000000 42.000000
lambda   I(direct solve)   I(series)   H   (dimensionless)
-1.0000  0.28056592  0.28056592  0.561132
 0.0000  0.35506593  0.35506593  0.532599
 0.3333  0.39167879  0.39167879  0.522238
 1.0000  0.50000000  0.50000000  0.500000
 2.0000  0.92405401  0.92405401  0.462027
 2.9000  8.43229829  8.43229829  0.421615
H, variational trial f~x: 0.416667
H, f~x matched at x->0: 1.000000
W=1+gamma*cos(th), gamma=0.0: lambda=0.333333
 full/limit, mean decay rate: t=0.002 0.99781, t=0.001 0.99890, t->0 1.00000
 full/limit, heat trial rate: t=0.002 0.99283, t=0.001 0.99641, t->0 0.99999
W=1+gamma*cos(th), gamma=-0.6: lambda=-0.022222
 full/limit, mean decay rate: t=0.002 0.99708, t=0.001 0.99854, t->0 1.00000
 full/limit, heat trial rate: t=0.002 0.99157, t=0.001 0.99578, t->0 0.99999
example: r_s = 4.0 bohr, T = 10.0 K, m* = m_e
density n = 2.51726e+28 m^-3
k_F = 9.06671e+09 m^-1
v_F = 1.04963e+06 m/s
E_F = 3.1320 eV, T/T_F = 2.7514e-04
k_TF = 1.47700e+10 m^-1, k_TF^2/(4 k_F^2) = 0.66344
C_V = 4.71880e+02 J/(m^3 K)
W unit (2pi/hbar)(e^2/(4 eps0 k_F^2))^2 = 4.63158e-60 J m^6/s
<W/cos(th/2)> = 1.40129 W units = 6.49021e-60 J m^6/s
parallel-spin share of <W/cos(th/2)> = 0.0908
<W(1-cos th)/cos(th/2)> = 1.72220 W units = 7.97652e-60 J m^6/s
lambda = 0.541983, a with a(a+1)=2 lambda: 0.654975
tau = 1.14618e-08 s
lifetime at Fermi surface 2 tau/pi^2 = 2.32265e-09 s
partial sums to nu=2: plain 0.339027, accelerated 0.416315
partial sums to nu=4: plain 0.386605, accelerated 0.418894
partial sums to nu=6: plain 0.401735, accelerated 0.419284
partial sums to nu=20: plain 0.417287, accelerated 0.419447
I = 0.419449, H = 0.515507
tau_K = 1.46135e-09 s, tau_K/tau = 0.127497
mean free path v_F tau_K = 1.53388e-03 m
kappa = 2.53244e+05 W/(m K) = 2.53244e+03 W/(cm K)
kappa, variational trial f~x = 2.04689e+05 W/(m K)
kappa, f~x matched at x->0 = 4.91253e+05 W/(m K)
kappa*T = 2.53244e+06 W/m, 1/(kappa*T) = 3.94876e-07 m/W
```
